Minimum sustaining voltage of a magnetron: the Thornton relation

A sputtering magnetron sustains itself through a closed cycle. Ions strike the target and release electrons, the target sheath accelerates these electrons, and the electrons make new ions in the gas. The Thornton relation states the sheath voltage at which this cycle just replaces itself:

V_s = E_c / (e γ_eff ε_i ε_e), with γ_eff = (1 − r) γ.

The derivation below counts particles through one turn of the cycle, sets the condition for a steady discharge and solves it for the voltage.

1. Symbols and conventions

V is the voltage across the target sheath, counted positive: the plasma potential minus the target potential. The symbol e is the elementary charge, also positive.

γ is the mean number of electrons released from the target per arriving ion.

r is the probability that a released electron returns to the target and is absorbed there before it has given energy to the gas.

E_c is the mean energy given to the gas per ion-electron pair made. It is an energy, so E_c/e is a voltage. If E_c is stated in electronvolts, E_c/e in volts has the same numerical value.

ε_e is the fraction of a free electron's sheath energy that is given to the gas before the electron is lost. A free electron here means a released electron that has escaped recapture.

ε_i is the fraction of all ions made that reach the target. The remaining ions reach other surfaces or recombine.

The fractions ε_e and ε_i lie between 0 and 1, with 0 excluded, and r lies between 0 and 1, with 1 excluded.

2. Premises

(a) The discharge is steady, and every quantity is a mean over many particles.

(b) The ions are singly charged.

(c) Ion impact is the sole cause of electron release from the target.

(d) The released electrons start with zero kinetic energy and make no collisions inside the sheath. Each free electron therefore enters the plasma with the energy eV.

(e) The free electrons supply all the energy that goes into ionisation. Section 9 relaxes this premise.

(f) γ, r, E_c, ε_i and ε_e do not depend on V or on the discharge current. Section 8 examines a case in which ε_e does depend on V.

3. Pairs made by one free electron

By premise (d) the electron brings the energy eV into the plasma. By the definition of ε_e it gives the gas

E_gas = ε_e eV.

The gas receives this energy through several channels. Let N be the mean number of pairs that result, including pairs made by electrons which the first electron has set free. Let E_iz be the mean energy needed to ionise a molecule. Let n_k be the mean number of excitation events of kind k, each costing the energy E_k. For a diatomic gas these kinds include rotation, vibration, electronic excitation and dissociation. Let Q be all remaining energy, such as the heat passed on in elastic collisions and the kinetic energy left to electrons that are too slow to ionise. Conservation of energy gives

ε_e eV = N E_iz + Σ_k n_k E_k + Q.

Division by N gives the energy per pair:

E_c = E_iz + Σ_k (n_k/N) E_k + Q/N.

With net excitation and heating, the terms after E_iz are not negative, so E_c is at least as large as E_iz. The cost per pair is thus not the ionisation energy alone. Solving E_c = ε_e eV/N for the number of pairs gives

N = ε_e eV / E_c.

By premise (f) E_c is constant, so N is proportional to V.

4. From pairs back to free electrons

Each pair contains one ion. Of the N ions, the fraction ε_i reaches the target. The number of target impacts caused by one free electron is therefore

N_t = ε_i N = ε_i ε_e eV / E_c.

Each impact releases γ electrons on average. A fraction r of them is recaptured, and the fraction 1 − r becomes free. The yield of free electrons per ion is

γ_eff = (1 − r) γ.

Recapture enters as a factor on the yield because a recaptured electron, by the definition of r, has given nothing to the gas. It has left the target and come back to it, so it also adds nothing to the net current.

Multiplying the impacts by the effective yield gives the number of new free electrons that follow from one old free electron:

K = γ_eff N_t = γ_eff ε_i ε_e eV / E_c.

K is the reproduction factor of the cycle. It has no unit, since eV and E_c are both energies.

5. The condition for a steady discharge

One free electron leads on average to K free electrons in the next generation, to K² in the one after that, and to Kⁿ in generation n. The total number up to generation n is

S_n = 1 + K + K² + … + Kⁿ.

Multiplying by K shifts each term by one place. Subtracting the result from S_n leaves the first and the last term:

(1 − K) S_n = 1 − Kⁿ⁺¹.

For K different from 1 this gives

S_n = (1 − Kⁿ⁺¹) / (1 − K).

Three cases follow.

If K < 1, then Kⁿ tends to zero and S_n tends to 1/(1 − K). A starting electron has a finite number of successors on average, and the discharge dies out.

If K = 1, each generation is as large as the one before it. The discharge is steady.

If K > 1, each generation is larger than the last. The discharge grows for as long as K stays above 1.

The same condition follows from rates. Let J be the rate at which free electrons enter the plasma, and let s be the rate at which an outside source adds such electrons. In the steady state J is the sum of the outside supply and the replacement by the cycle:

J = s + K J.

A self-sustained discharge has s = 0, so (1 − K) J = 0. A discharge that is running has J different from zero. Hence K = 1.

6. Solving for the voltage

Setting K = 1 gives

γ_eff ε_i ε_e e V_s / E_c = 1.

All the factors are positive, so both sides can be multiplied by E_c and divided by e γ_eff ε_i ε_e:

V_s = E_c / (e γ_eff ε_i ε_e) = E_c / [e (1 − r) γ ε_i ε_e].

This is the Thornton relation. Inserting it into K gives the short form

K = V/V_s.

The word "minimum" now has a definite meaning. For given coefficients, every voltage below V_s has K < 1, and the discharge dies out. V_s is the smallest voltage at which the cycle replaces itself.

A second bound follows from the ranges of the two fractions. Neither ε_i nor ε_e can exceed 1, so their product cannot exceed 1 either. Under the stated premises the sustaining voltage therefore obeys

V_s ≥ E_c / (e γ_eff).

Equality requires that every ion reaches the target and that every free electron gives all its sheath energy to the gas.

7. Currents and energy

Let I_i be the ion current to the target. The current of free electrons leaving the target is I_e = γ_eff I_i. Both carry positive current in the same direction, since positive charge arrives and negative charge leaves. The total current is

I = I_i + I_e = (1 + γ_eff) I_i.

The free electrons enter the plasma at the rate I_e/e and make pairs at the rate (I_e/e) N. The fraction ε_i of these ions must supply the ion current:

I_i/e = ε_i N I_e/e = ε_i N γ_eff I_i/e.

The ion current cancels, and the condition γ_eff ε_i N = 1 remains. It is K = 1 once more. Since the current has dropped out, V_s does not depend on it under premise (f).

The sheath field does work on the free electrons at the rate V I_e and on the ions at the rate V I_i. The share of the sheath power that goes to the free electrons is

I_e/I = γ_eff / (1 + γ_eff).

By premise (e) this share pays for all the ionisation. Per ion arriving at the target, the free electrons receive the energy

γ_eff e V_s = E_c / (ε_i ε_e).

The right-hand side can be read directly. One ion at the target requires 1/ε_i ions in the gas. These cost E_c/ε_i, and the free electrons must carry 1/ε_e times as much because they use the fraction ε_e of their energy. A small effective yield therefore requires a large voltage: few electrons have to carry this energy.

8. How the voltage depends on the yield

Inverting the Thornton relation gives

1/V_s = [e (1 − r) ε_i ε_e / E_c] γ.

If r, ε_i, ε_e and E_c are the same for two targets, 1/V_s is proportional to γ. A plot of 1/V_s against γ is then a straight line through the origin. Doubling γ halves V_s.

The effect of small changes follows from the logarithm of V_s:

ln V_s = ln(E_c/e) − ln(1 − r) − ln γ − ln ε_i − ln ε_e,

where each logarithm is taken of the numerical value in fixed units. Differentiation with respect to γ and r gives

dV_s/V_s = −dγ/γ + dr/(1 − r).

A higher yield lowers the voltage, and stronger recapture raises it. The factor 1/(1 − r) shows that a given change of r has more effect when r is already large.

The proportionality depends on the constancy of ε_e. Suppose instead that each free electron is lost with a fixed unused energy E_x, smaller than eV. It then gives the gas the energy eV − E_x, so that

ε_e = 1 − E_x/(eV).

The steady condition becomes

γ_eff ε_i (eV_x − E_x) / E_c = 1,

where V_x is the sustaining voltage in this case. Solving for it gives

V_x = E_c / (e γ_eff ε_i) + E_x/e.

The voltage is now a linear function of 1/γ with the intercept E_x/e. The first term is halved when γ is doubled, but the second is unchanged. Doubling γ thus lowers the voltage by less than a factor of two, and 1/V_x is not proportional to γ.

9. Ionisation paid for by another source

Premise (e) can be relaxed in a simple way. Let a fraction f of all pairs be made with energy from another source, such as an electric field that heats the electrons in the body of the plasma. Let f be fixed, with 0 ≤ f < 1, and let these ions reach the target with the same probability ε_i.

The free electrons then make the fraction 1 − f of all pairs. If one free electron makes N pairs, the total number of pairs per free electron is N/(1 − f). The steady condition reads

γ_eff ε_i N / (1 − f) = 1.

Inserting N = ε_e eV/E_c and solving for the voltage gives

V_f = (1 − f) E_c / (e γ_eff ε_i ε_e) = (1 − f) V_s.

Every pair supplied from elsewhere relieves the free electrons of its cost. V_s is therefore the minimum for a discharge whose ionisation is paid for by the free electrons alone. It is not a lower bound when f is greater than zero.

10. Illustration: copper target in nitrogen

Take a copper target in N₂ with the given yield γ = 0.05 and the given recapture probability r = 0.5. The other coefficients are assumed parameters of a model discharge: a pair cost E_c = 35 eV, an ion collection fraction ε_i = 0.95 and an electron energy-use fraction ε_e = 0.95. All the premises of section 2 apply, including f = 0.

The effective yield is

γ_eff = (1 − 0.5) × 0.05 = 0.0250.

The Thornton relation gives

V_s = 35 V / (0.0250 × 0.95 × 0.95) = 1550 V.

The count through one turn of the cycle confirms this value. At V_s one free electron makes

N = ε_e e V_s / E_c = 42.1 pairs.

Of these ions, ε_i N = 40.0 reach the target. Multiplied by γ_eff, they release 1.0 free electron, which replaces the first one.

With ε_i = ε_e = 1 and the other values unchanged, the voltage would take its lower bound E_c/(e γ_eff) = 1400 V. The free electrons receive 2.44 percent of the sheath power, which amounts to 38.8 eV per ion arriving at the target.

Without recapture, and with the other coefficients unchanged, γ_eff would equal γ and the sustaining voltage would be 776 V. This is half of V_s, because half of the released electrons are recaptured in the case considered. These voltages belong to the model discharge with its assumed pair cost and fractions.